# When a light minority valley dominates the resistivity of a metal-semiconductor contact: a numerical check

```python
"""Contact resistivity of a metal / n-type semiconductor contact with two valleys.
Result under test: 1/rho_c = G_heavy + G_light for unmixed valleys, and the light
valley dominates when the band bending U exceeds, to leading order,
    U_c = (Delta/kT - ln P) / (1/E0_heavy - 1/E0_light),
    E0 = E00*coth(E00/kT),  E00 = sqrt(4 pi N/(kappa m))/2   (atomic units),
where P is the ratio of the prefactors of the two conductances.
Symbols: N donor density, kappa dielectric constant, m tunnelling mass,
Delta edge offset of the light valley, mu Fermi level above the heavy bulk edge,
W normal energy above a valley's own bulk edge, phi barrier from the Fermi level
to the heavy edge at the interface, U = phi + mu.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

EV = const.e / const.physical_constants["Hartree energy"][0]   # 1 eV in hartree
BOHR = const.physical_constants["Bohr radius"][0] * 1e10       # bohr in angstrom
OHM = const.hbar / const.e**2                                  # atomic unit in ohm

Valley = namedtuple("Valley", "g m mx my offset")
heavy = Valley(4, 0.5, 0.1, 0.4, 0.0)
light = Valley(1, 0.05, 0.05, 0.05, 0.1 * EV)
kappa = 10.0
donors = 2e-6 * BOHR**3
phi = 0.8 * EV
kT = 0.025 * EV
metal_depth = 5.0 * EV      # metal band bottom below the heavy bulk edge
NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)
TOP_NODES, TOP_WEIGHTS = np.polynomial.legendre.leggauss(60)


def tunnel_energy(v):
    return 0.5 * np.sqrt(4 * np.pi * donors / (kappa * v.m))


def depletion_width(U):
    return np.sqrt(kappa * U / (2 * np.pi * donors))


def action(W, U, E00):
    root = np.sqrt(1 - W / U)
    return U / E00 * (root - W / U * np.arctanh(root))


def wkb(W, U, v):
    result = np.ones_like(W)
    below = W < U
    result[below] = np.exp(-action(W[below], U, tunnel_energy(v)))
    return result


def energy_grid(U, temp):
    low = 0.5 * U * (NODES + 1)
    high = U + 20 * temp * (TOP_NODES + 1)
    weights = np.concatenate([0.5 * U * WEIGHTS, 20 * temp * TOP_WEIGHTS])
    return np.concatenate([low, high]), weights


def prefactor(v):
    return v.g * np.sqrt(v.mx * v.my) / (2 * np.pi**2)


def wave(W, U, v):
    """Transmission from the Schroedinger equation, outgoing wave in the metal."""
    steps = 1500
    width = depletion_width(U)
    h = width / steps
    k_metal = np.sqrt(2 * v.m * (W + metal_depth + v.offset))
    k_bulk = np.sqrt(2 * v.m * W)
    psi = np.ones(len(W), dtype=complex)
    der = -1j * k_metal

    def q(z):
        return 2 * v.m * (U * (1 - z / width)**2 - W)

    for j in range(steps):
        q0, q1, q2 = q(j * h), q((j + 0.5) * h), q((j + 1) * h)
        a1, b1 = der, q0 * psi
        a2, b2 = der + h / 2 * b1, q1 * (psi + h / 2 * a1)
        a3, b3 = der + h / 2 * b2, q1 * (psi + h / 2 * a2)
        a4, b4 = der + h * b3, q2 * (psi + h * a3)
        psi = psi + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        der = der + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    incoming = 0.5 * (psi + 1j * der / k_bulk)
    return k_metal / (k_bulk * np.abs(incoming)**2)


def conductance(v, U, mu, temp, transmission=wkb):
    W, weights = energy_grid(U, temp)
    occupation = expit((mu - v.offset - W) / temp)
    return prefactor(v) * np.sum(weights * transmission(W, U, v) * occupation)


def saddle(v, U, mu, temp):
    E00 = tunnel_energy(v)
    a = E00 / temp
    E0 = E00 / np.tanh(a)
    return (prefactor(v) * np.sqrt(4 * np.pi * E00 * U * np.tanh(a)) / np.cosh(a)
            * np.exp((mu - v.offset) / temp - U / E0))


def density(v, mu, temp):
    t = 4.5 * (NODES + 1)
    integral = np.sum(4.5 * WEIGHTS * t**2 * expit((mu - v.offset) / temp - t**2))
    states = np.sqrt(2 * v.m * v.mx * v.my) / np.pi**2
    return v.g * states * 2 * temp**1.5 * integral


def fermi_level(temp):
    def excess(mu):
        return (density(heavy, mu, temp) + density(light, mu, temp)) / donors - 1
    return brentq(excess, -40 * temp, 0.1 * EV, xtol=1e-13)


def ratio(U, mu, temp, transmission=wkb):
    return (conductance(light, U, mu, temp, transmission)
            / conductance(heavy, U, mu, temp, transmission))


mu = fermi_level(kT)
U = phi + mu
G_heavy = conductance(heavy, U, mu, kT)
G_light = conductance(light, U, mu, kT)
G_total = G_heavy + G_light

# Carrier density against the dilute-gas formula at a very low Fermi level.
dilute = (heavy.g * 2 * np.sqrt(heavy.m * heavy.mx * heavy.my)
          * (kT / (2 * np.pi))**1.5 * np.exp(-10))
assert abs(density(heavy, -10 * kT, kT) / dilute - 1) < 1e-4


# Slope of the full current, with a bias-dependent barrier, against the sum.
def current(bias):
    total = 0.0
    W, weights = energy_grid(U - bias, kT)
    for v in (heavy, light):
        supply = kT * (np.log1p(np.exp((mu - v.offset - W) / kT))
                       - np.log1p(np.exp((mu - bias - v.offset - W) / kT)))
        total += prefactor(v) * np.sum(weights * wkb(W, U - bias, v) * supply)
    return total


bias_step = 1e-4 * EV
slope = (current(bias_step) - current(-bias_step)) / (2 * bias_step)
assert abs(slope / G_total - 1) < 1e-4

# Direct integral over both transverse momenta for one anisotropic valley set.
W_grid, W_weights = energy_grid(U, kT)
kx = np.linspace(-1, 1, 61) * np.sqrt(60 * heavy.mx * kT)
ky = np.linspace(-1, 1, 61) * np.sqrt(60 * heavy.my * kT)
transverse = kx[:, None]**2 / (2 * heavy.mx) + ky[None, :]**2 / (2 * heavy.my)
reduced = (transverse.ravel()[:, None] + W_grid[None, :] - mu) / kT
minus_df = expit(reduced) * expit(-reduced) / kT
direct = (heavy.g / np.pi * (kx[1] - kx[0]) * (ky[1] - ky[0]) / (2 * np.pi)**2
          * np.sum(minus_df @ (W_weights * wkb(W_grid, U, heavy))))
assert abs(direct / G_heavy - 1) < 1e-5


# Two channels at a delta barrier: the separate transmissions add only unmixed.
def two_channel(mixing):
    speed = np.diag([1.0, 2.0])
    barrier = np.array([[2.0, mixing], [mixing, 1.5]])
    one = np.eye(2)
    total = 0.0
    for j in range(2):
        matrix = np.block([[-one, one], [0.5j * speed, 0.5j * speed - barrier]])
        source = np.concatenate([one[j], 0.5j * speed @ one[j]])
        t = np.linalg.solve(matrix, source)[2:]
        total += np.sum(np.diag(speed) * np.abs(t)**2) / speed[j, j]
    return total


separate = 1 / (1 + (2.0 / 1.0)**2) + 1 / (1 + (1.5 / 2.0)**2)
unmixed, mixed = two_channel(0.0), two_channel(1.0)
assert abs(unmixed - separate) < 1e-12
assert abs(mixed - separate) > 0.05

# Action from the potential, and the peak found by numerical minimization.
width = depletion_width(U)
peaks = {}
for name, v in (("heavy", heavy), ("light", light)):
    E00 = tunnel_energy(v)
    W_test = 0.3 * U
    turning = width * (1 - np.sqrt(W_test / U))
    numeric = quad(lambda z: 2 * np.sqrt(2 * v.m * max(
        U * (1 - z / width)**2 - W_test, 0.0)), 0, turning)[0]
    assert abs(numeric / action(W_test, U, E00) - 1) < 1e-6
    found = minimize_scalar(lambda W: action(W, U, E00) + W / kT,
                            bounds=(1e-6 * U, (1 - 1e-9) * U), method="bounded",
                            options={"xatol": 1e-10})
    peaks[name] = U / np.cosh(E00 / kT)**2
    assert abs(found.x / peaks[name] - 1) < 1e-3
    assert abs(found.fun * E00 / np.tanh(E00 / kT) / U - 1) < 1e-7
    # The Gaussian estimate is asymptotic in U: its error must be below 2% at 10 U.
    assert abs(saddle(v, U, mu, kT) / conductance(v, U, mu, kT) - 1) < 0.15
    assert abs(saddle(v, 10 * U, mu, kT)
               / conductance(v, 10 * U, mu, kT) - 1) < 0.02

# Critical band bending: closed formula against the crossing of the full integrals.
E_h, E_l = tunnel_energy(heavy), tunnel_energy(light)
E0_h, E0_l = E_h / np.tanh(E_h / kT), E_l / np.tanh(E_l / kT)
P = (prefactor(light) / prefactor(heavy)
     * np.sqrt(E_l * np.tanh(E_l / kT) / (E_h * np.tanh(E_h / kT)))
     * np.cosh(E_h / kT) / np.cosh(E_l / kT))
U_formula = (light.offset / kT - np.log(P)) / (1 / E0_h - 1 / E0_l)
U_crossing = brentq(lambda u: np.log(ratio(u, mu, kT)), 0.25 * EV, U)
assert abs(U_formula - U_crossing) < 0.03 * EV

# Bound: with U equal to the offset a smaller light tunnelling mass still raises
# G_light/G_heavy, but never above the ratio of the valleys' g*sqrt(mx*my).
bound = prefactor(light) / prefactor(heavy)
for mass in (0.05, 0.005, 0.0005):
    trial = conductance(light._replace(m=mass), light.offset, mu, kT)
    assert trial / conductance(heavy, light.offset, mu, kT) <= bound

# Control: the same minority valley with the heavy tunnelling mass.
G_control = conductance(light._replace(m=heavy.m), U, mu, kT)
share = G_light / G_total
share_control = G_control / (G_heavy + G_control)
assert share > 0.9 and share_control < 0.05

# Wave solution against WKB times the matching factor of the abrupt metal side.
W_check = np.array([peaks["light"]])
for v in (heavy, light):
    depth = metal_depth + v.offset
    matching = 4 * np.sqrt((W_check + depth) * (U - W_check)) / (depth + U)
    assert abs(wave(W_check, U, v) / (wkb(W_check, U, v) * matching) - 1)[0] < 0.15
Gw_heavy = conductance(heavy, U, mu, kT, wave)
Gw_light = conductance(light, U, mu, kT, wave)
assert Gw_light / (Gw_heavy + Gw_light) > 0.9


# Temperature window, with the Fermi level and bending recomputed each time.
def log_ratio(temp):
    level = fermi_level(temp)
    return np.log(ratio(phi + level, level, temp))


kT_low = brentq(log_ratio, 0.0012 * EV, 0.01 * EV)
kT_high = brentq(log_ratio, 0.02 * EV, 0.06 * EV)
samples = []
for temp_ev in (0.0015, 0.025, 0.06):
    level = fermi_level(temp_ev * EV)
    samples.append((temp_ev, ratio(phi + level, level, temp_ev * EV),
                    ratio(phi + level, level, temp_ev * EV, wave)))
assert samples[0][2] < 1 < samples[1][2] and samples[2][2] < 1


def rho(G):
    return OHM * BOHR**2 / G


n_light = density(light, mu, kT)
print("INPUT")
for name, v in (("heavy", heavy), ("light", light)):
    print(f"{name}: g={v.g}, normal mass={v.m}, transverse={v.mx}, {v.my} (m_e)")
print(f"light edge offset Delta = {light.offset/EV:.3f} eV")
print(f"kappa = {kappa:.1f}, donors N = {donors/BOHR**3:.2e} per cubic angstrom")
print(f"barrier phi = {phi/EV:.3f} eV, kT = {kT/EV:.4f} eV")
print(f"metal band bottom below heavy bulk edge = {metal_depth/EV:.1f} eV")
print("INTERMEDIATE")
print(f"Fermi level mu = {mu/EV:.4f} eV, band bending U = {U/EV:.4f} eV")
print(f"depletion width = {width*BOHR:.1f} angstrom")
print(f"fraction of electrons in light valley = {n_light/donors:.3e}")
for name, v in (("heavy", heavy), ("light", light)):
    E00 = tunnel_energy(v)
    a = E00 / kT
    print(f"{name}: E00 = {E00/EV:.5f} eV, a = {a:.4f}, "
          f"E0 = {E00/np.tanh(a)/EV:.5f} eV")
    print(f"{name}: peak W* = {peaks[name]/EV:.4f} eV, U/E0 = "
          f"{U*np.tanh(a)/E00:.3f}")
    print(f"{name}: Gaussian/full WKB conductance = "
          f"{saddle(v, U, mu, kT)/conductance(v, U, mu, kT):.4f}")
print(f"prefactor ratio P = {P:.5f}, ln P = {np.log(P):.4f}")
print(f"Delta/kT = {light.offset/kT:.3f}")
print(f"U(1/E0_heavy - 1/E0_light) = {U*(1/E0_h-1/E0_l):.4f}")
print("RESULTS (WKB)")
print(f"rho heavy alone = {rho(G_heavy):.4e} ohm angstrom^2")
print(f"rho light alone = {rho(G_light):.4e} ohm angstrom^2")
print(f"rho_c total = {rho(G_total):.4e} ohm angstrom^2")
print(f"rho_c total = {rho(G_total)*1e-16:.4e} ohm cm^2")
print(f"G_light/G_heavy: full = {G_light/G_heavy:.3f}, Gaussian formula = "
      f"{saddle(light, U, mu, kT)/saddle(heavy, U, mu, kT):.3f}")
print(f"light share of conductance = {share:.4f}")
print(f"light share if its normal mass were heavy = {share_control:.3e}")
print(f"critical U: formula = {U_formula/EV:.4f} eV, full = {U_crossing/EV:.4f} eV")
print(f"bound on G_light/G_heavy for U <= Delta = {bound:.4f}")
print(f"window in kT: {kT_low/EV:.5f} to {kT_high/EV:.5f} eV")
print("CHECKS")
print(f"bias slope of current / sum of conductances = {slope/G_total:.7f}")
print(f"two-channel transmission: sum = {separate:.4f}, unmixed = {unmixed:.4f}, "
      f"mixed = {mixed:.4f}")
print(f"wave solution: rho_c = {rho(Gw_heavy+Gw_light):.4e} ohm angstrom^2")
print(f"wave solution: light share = {Gw_light/(Gw_heavy+Gw_light):.4f}")
for temp_ev, r_wkb, r_wave in samples:
    print(f"kT = {temp_ev:.4f} eV: G_light/G_heavy WKB = {r_wkb:.3e}, "
          f"wave = {r_wave:.3e}")
print("verified")
```

Running it gives:

```
INPUT
heavy: g=4, normal mass=0.5, transverse=0.1, 0.4 (m_e)
light: g=1, normal mass=0.05, transverse=0.05, 0.05 (m_e)
light edge offset Delta = 0.100 eV
kappa = 10.0, donors N = 2.00e-06 per cubic angstrom
barrier phi = 0.800 eV, kT = 0.0250 eV
metal band bottom below heavy bulk edge = 5.0 eV
INTERMEDIATE
Fermi level mu = -0.0464 eV, band bending U = 0.7536 eV
depletion width = 204.1 angstrom
fraction of electrons in light valley = 3.809e-04
heavy: E00 = 0.01174 eV, a = 0.4697, E0 = 0.02681 eV
heavy: peak W* = 0.6090 eV, U/E0 = 28.105
heavy: Gaussian/full WKB conductance = 1.0222
light: E00 = 0.03713 eV, a = 1.4853, E0 = 0.04115 eV
light: peak W* = 0.1398 eV, U/E0 = 18.314
light: Gaussian/full WKB conductance = 1.0437
prefactor ratio P = 0.07645, ln P = -2.5711
Delta/kT = 4.000
U(1/E0_heavy - 1/E0_light) = 9.7912
RESULTS (WKB)
rho heavy alone = 4.0985e+19 ohm angstrom^2
rho light alone = 1.6720e+18 ohm angstrom^2
rho_c total = 1.6064e+18 ohm angstrom^2
rho_c total = 1.6064e+02 ohm cm^2
G_light/G_heavy: full = 24.513, Gaussian formula = 25.029
light share of conductance = 0.9608
light share if its normal mass were heavy = 1.143e-03
critical U: formula = 0.5057 eV, full = 0.5086 eV
bound on G_light/G_heavy for U <= Delta = 0.0625
window in kT: 0.00224 to 0.03304 eV
CHECKS
bias slope of current / sum of conductances = 1.0000008
two-channel transmission: sum = 0.8400, unmixed = 0.8400, mixed = 1.0000
wave solution: rho_c = 1.3611e+18 ohm angstrom^2
wave solution: light share = 0.9813
kT = 0.0015 eV: G_light/G_heavy WKB = 1.646e-09, wave = 8.819e-10
kT = 0.0250 eV: G_light/G_heavy WKB = 2.451e+01, wave = 5.242e+01
kT = 0.0600 eV: G_light/G_heavy WKB = 6.713e-02, wave = 1.193e-01
verified
```
